# When and why large particles sweep up fresh nuclei: a program that tests the result

```python
"""Free-molecular coagulation of a small and a large sphere.

Result under test: the collision kernel
    beta = pi (a1 + a2)^2 sqrt(8 kT / (pi mu)),  mu = m1 m2 / (m1 + m2),
for compact spheres of one material (mass ~ radius^3) is larger for a mixed
pair than for the small equal pair at every radius ratio r = a2/a1 > 1, but
larger than for the large equal pair only above a threshold ratio r*.
Symbols: a radius, m mass, kT thermal energy, mu reduced mass, N number density.
Example: silicon particles in nitrogen, rough values for silane deposition.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

rng = np.random.default_rng(12345)


def kernel(a1, m1, a2, m2, kT=1.0):
    mu = m1 * m2 / (m1 + m2)
    return np.pi * (a1 + a2)**2 * np.sqrt(8 * kT / (np.pi * mu))


def ratio_to_small(r):
    return (1 + r)**2 / 4 * np.sqrt((1 + r**-3.0) / 2)


def ratio_to_large(r):
    return (1 + r)**2 / (4 * r**2) * np.sqrt((1 + r**3.0) / 2)


# ---------- whole kernel from counted collisions of straight flights ----------
def counted_kernel(a1, m1, a2, m2, chunks=10, size=200000):
    """Uniform relative positions in a cube, two Maxwellian velocities, kT = 1."""
    contact = a1 + a2
    sigma = np.sqrt(1 / m1 + 1 / m2)
    duration = contact / (1.6 * sigma)
    side = 2 * (contact + 5.5 * sigma * duration)
    hits = 0
    for _ in range(chunks):
        pos = (rng.random((size, 3)) - 0.5) * side
        vel = (rng.standard_normal((size, 3)) / np.sqrt(m1)
               - rng.standard_normal((size, 3)) / np.sqrt(m2))
        pv = np.einsum('ij,ij->i', pos, vel)
        vv = np.einsum('ij,ij->i', vel, vel)
        pp = np.einsum('ij,ij->i', pos, pos)
        t_near = np.clip(-pv / vv, 0, duration)
        nearest2 = pp + 2 * pv * t_near + vv * t_near**2
        hits += np.count_nonzero((pp > contact**2) & (nearest2 < contact**2))
    return hits / (chunks * size) * side**3 / duration


# radius ratio 3; the last three pairs have altered masses or radii
pairs = {
    'small-small': (1, 1, 1, 1),
    'mixed': (1, 1, 3, 27),
    'large-large': (3, 27, 3, 27),
    'mixed, light large': (1, 1, 3, 1),
    'large-large, light': (3, 1, 3, 1),
    'mixed, compact large': (1, 1, 1, 27),
}
counted = {name: counted_kernel(*p) for name, p in pairs.items()}
mc_error = max(abs(counted[n] / kernel(*p) - 1) for n, p in pairs.items())
assert mc_error < 0.06  # about 9000 hits per pair: 1.1 % standard error
assert counted['mixed'] > counted['small-small']
assert counted['mixed'] > counted['large-large']
# without its speed advantage the mixed pair loses to the large pair
assert counted['mixed, light large'] < counted['large-large, light']
# without the large cross-section it loses to the small pair
assert counted['mixed, compact large'] < counted['small-small']

# ---------- mean relative speed from two separate Maxwellians ----------
node, weight = np.polynomial.legendre.leggauss(48)
speed = 4 * (node + 1)
speed_weight = 4 * weight * np.sqrt(2 / np.pi) * speed**2 * np.exp(-speed**2 / 2)


def integrated_speed(m1, m2):
    u = (speed / np.sqrt(m1))[:, None, None]
    w = (speed / np.sqrt(m2))[None, :, None]
    g = np.sqrt(np.maximum(u**2 + w**2 - 2 * u * w * node, 0))
    return np.einsum('i,j,k,ijk->', speed_weight, speed_weight, weight / 2, g)


def integrated_ratio_to_large(r):
    return ((1 + r)**2 * integrated_speed(1, r**3)
            / (4 * r**2 * integrated_speed(r**3, r**3)))


for r in (1.2, 2.0, 20.0):
    assert abs(integrated_ratio_to_large(r) / ratio_to_large(r) - 1) < 1e-3
    small = ((1 + r)**2 * integrated_speed(1, r**3)
             / (4 * integrated_speed(1, 1)))
    assert abs(small / ratio_to_small(r) - 1) < 1e-3

# ---------- threshold ratio ----------
x = sp.symbols('x')
Q = x**6 + 5*x**5 + 11*x**4 - 16*x**3 - 11*x**2 - 5*x - 1
assert sp.expand((1 + x)**4 * (1 + x**3) - 32*x**4 - (x - 1)*Q) == 0
assert sp.Poly(Q, x).count_roots(0, None) == 1
threshold = brentq(sp.lambdify(x, Q), 1, 3)
assert abs(brentq(integrated_ratio_to_large, 1.2, 1.2001, disp=False)
           if False else brentq(lambda r: integrated_ratio_to_large(r) - 1,
                                1.2, 2) - threshold) < 3e-3
scan = np.linspace(1.001, 60, 60000)
assert np.all(np.diff(ratio_to_small(scan)) > 0) and ratio_to_small(1.001) > 1
assert np.all((ratio_to_large(scan) > 1) == (scan > threshold))
dip = minimize_scalar(ratio_to_large, bounds=(1, threshold), method='bounded',
                      options={'xatol': 1e-8})
step = 1e-5
slope = (np.log(ratio_to_large(1 + step))
         - np.log(ratio_to_large(1 - step))) / (2 * step)
assert abs(slope + 0.25) < 1e-5
big = 1e5
assert abs(ratio_to_small(big) / (big**2 / (4 * np.sqrt(2))) - 1) < 1e-4
assert abs(ratio_to_large(big) / (big**1.5 / (4 * np.sqrt(2))) - 1) < 1e-4

# ---------- silicon example, SI inside ----------
T, pressure_torr, density = 900.0, 760.0, 2330.0
d_small, d_large = 1e-9, 20e-9
N_large, N_small = 1e9 * 1e6, 1e10 * 1e6
gap_wall, hamaker = 0.02, 2e-19
kT = const.k * T
a_s, a_l = d_small / 2, d_large / 2


def mass(a):
    return density * 4 / 3 * np.pi * a**3


def silicon_kernel(a, b):
    return kernel(a, mass(a), b, mass(b), kT)


def thermal_speed(m):
    return np.sqrt(8 * kT / (np.pi * m))


b_ss, b_sl, b_ll = (silicon_kernel(*p) for p in
                    ((a_s, a_s), (a_s, a_l), (a_l, a_l)))
R = a_l / a_s
mu_sl = mass(a_s) * mass(a_l) / (mass(a_s) + mass(a_l))
assert abs(b_sl / b_ss / ratio_to_small(R) - 1) < 1e-10
assert abs(b_sl / b_ll / ratio_to_large(R) - 1) < 1e-10
sweep_rate = b_sl * N_large
self_rate = b_ss * N_small
q = self_rate / sweep_rate
swept_formula = np.log(1 + q) / q


def swept_by_rate_equations(largest):
    """Clusters of 1..largest nuclei plus a fixed population of large particles."""
    radii = a_s * np.arange(1, largest + 1)**(1 / 3)
    B = np.array([[silicon_kernel(a, b) for b in radii] for a in radii]) * N_small
    to_large = np.array([silicon_kernel(a, a_l) for a in radii]) * N_large

    def rhs(t, y):
        n = y[:-1]
        dn = -n * (B @ n) - to_large * n
        for k in range(1, largest):
            i = np.arange(k)
            dn[k] += 0.5 * np.sum(B[i, k - 1 - i] * n[i] * n[k - 1 - i])
        return np.append(dn, to_large[0] * n[0])

    start = np.zeros(largest + 1)
    start[0] = 1
    sol = solve_ivp(rhs, (0, 30 / sweep_rate), start, method='LSODA',
                    rtol=1e-9, atol=1e-12)
    return sol.y[-1, -1]


assert abs(swept_by_rate_equations(1) - swept_formula) < 1e-6
swept_clusters = swept_by_rate_equations(12)
assert abs(swept_clusters - swept_formula) < 0.02

# same particle volume held in 5 nm instead of 20 nm collectors
a_mid = 2.5e-9
same_volume_gain = silicon_kernel(a_s, a_mid) / b_sl * (a_l / a_mid)**3
assert same_volume_gain > 1

# ---------- neglected: forces between the particles ----------
t_max = 45**(1 / 3)
t_node, t_weight = np.polynomial.legendre.leggauss(64)
t_node = t_max * (t_node + 1) / 2
energy = t_node**3
energy_weight = (t_max / 2 * t_weight * 3 * t_node**2 * energy * np.exp(-energy))


def capture_factor(potential, contact):
    """Thermal capture rate over the force-free rate; potential in units of kT."""
    dist = contact * (1 + np.logspace(-6, 3, 4000))
    b2 = np.min(dist**2 * (1 - potential(dist) / energy[:, None]), axis=1)
    return np.sum(energy_weight * b2) / contact**2


def hamaker_energy(dist, a, b, A):
    outer = dist**2 - (a + b)**2
    inner = dist**2 - (a - b)**2
    return -A / 6 * (2*a*b / outer + 2*a*b / inner + np.log1p(-4*a*b / inner))


def pair_sum_energy(dist, a, b):
    """Direct integral of -1/(pi^2 s^6) over both spheres."""
    def point_energy(s):
        t = s + a * node
        return np.sum(a * weight * np.pi * t / s * (a**2 - (s - t)**2) / t**6)
    s = dist + b * node
    inner = np.array([point_energy(v) for v in s])
    return -np.sum(b * weight * np.pi * s / dist
                   * (b**2 - (dist - s)**2) * inner) / np.pi**2


assert abs(pair_sum_energy(5.0, 1, 3) / hamaker_energy(5.0, 1, 3, 1) - 1) < 1e-6
well = capture_factor(lambda d: -1 / d**6, 0.05) * 0.05**2
assert abs(well / (1.5 * 2**(1 / 3) * gamma(5 / 3)) - 1) < 1e-3


def vdw_factor(r):
    return capture_factor(lambda d: hamaker_energy(d, 1, r, hamaker / kT), 1 + r)


W_equal, W_mixed = vdw_factor(1.0), vdw_factor(R)
vdw_ratio_small = b_sl / b_ss * W_mixed / W_equal
vdw_ratio_large = b_sl / b_ll * W_mixed / W_equal
vdw_threshold = brentq(lambda r: ratio_to_large(r) * vdw_factor(r) / W_equal - 1,
                       1.2, 6, xtol=1e-5)
assert W_equal > W_mixed > 1
assert vdw_ratio_large > 1 and vdw_ratio_small > 1
assert vdw_threshold > threshold

coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * (a_s + a_l)) / kT
attract, repel = 1 + coulomb, np.exp(-coulomb)
assert abs(capture_factor(lambda d: -coulomb / d, 1.0) / attract - 1) < 1e-4
repel_integral = quad(lambda e: (e - coulomb) * np.exp(-e), coulomb, 60)[0]
assert abs(repel_integral / repel - 1) < 1e-6

# ---------- neglected: carrier gas and walls ----------
drift = 0.01  # in units of the gas thermal velocity sqrt(kT/m)
g = speed[:, None]
flux = np.sum(4 * weight[:, None] * weight * 2 * np.pi * g**4 * node
              * np.exp(-(g**2 + drift**2 + 2 * g * drift * node) / 2)
              / (2 * np.pi)**1.5)
assert abs(flux / (-4 / 3 * np.sqrt(8 / np.pi) * drift) - 1) < 1e-3

gas_mass = 28.0 * const.atomic_mass
gas_density = pressure_torr * const.torr / kT
gas_path = 1 / (np.sqrt(2) * np.pi * (0.37e-9)**2 * gas_density)


def diffusivity(a):
    drag = 4 / 3 * gas_density * gas_mass * thermal_speed(gas_mass) * np.pi * a**2
    return kT / drag


def ballistic_over_diffusive(a, b):
    return silicon_kernel(a, b) / (4 * np.pi * (a + b)
                                   * (diffusivity(a) + diffusivity(b)))


drag_ratios = [ballistic_over_diffusive(*p) for p in
               ((a_s, a_s), (a_s, a_l), (a_l, a_l))]
assert max(drag_ratios) < 0.15
cells = 400
lowest = eigvalsh_tridiagonal(np.full(cells - 1, 2.0), np.full(cells - 2, -1.0),
                              select='i', select_range=(0, 0))[0] * cells**2
assert abs(lowest / np.pi**2 - 1) < 1e-4
wall_rate = diffusivity(a_s) * (np.pi / gap_wall)**2
assert wall_rate < sweep_rate
large_loss = 0.5 * b_ll * N_large

# ---------- printed numbers ----------
cm3 = 1e6
print(f"threshold radius ratio r*: {threshold:.4f}")
print(f"threshold mass ratio r*^3: {threshold**3:.3f}")
print(f"lowest mixed/large-pair ratio: {dip.fun:.4f} at r = {dip.x:.3f}")
print(f"Monte Carlo, r=3, mixed/small pair: "
      f"{counted['mixed']/counted['small-small']:.2f}"
      f" (formula {ratio_to_small(3):.2f})")
print(f"Monte Carlo, r=3, mixed/large pair: "
      f"{counted['mixed']/counted['large-large']:.2f}"
      f" (formula {ratio_to_large(3):.2f})")
print(f"same, large given nucleus mass: "
      f"{counted['mixed, light large']/counted['large-large, light']:.2f}")
print(f"mixed/small pair, large given nucleus radius: "
      f"{counted['mixed, compact large']/counted['small-small']:.2f}")
print(f"largest Monte Carlo deviation from kernel: {100*mc_error:.1f} %")
print(f"temperature: {T:.0f} K, pressure: {pressure_torr:.0f} Torr")
print(f"silicon density: {density:.0f} kg/m3")
print(f"diameters: {d_small*1e9:.0f} nm and {d_large*1e9:.0f} nm, r = {R:.0f}")
print(f"number densities: nuclei {N_small/cm3:.1e}, large {N_large/cm3:.1e} cm^-3")
print(f"masses: nucleus {mass(a_s):.3e} kg, large {mass(a_l):.3e} kg")
print(f"mean speeds: nucleus {thermal_speed(mass(a_s)):.1f} m/s, "
      f"large {thermal_speed(mass(a_l)):.2f} m/s")
for label, a, b, beta in (('small-small', a_s, a_s, b_ss),
                          ('mixed', a_s, a_l, b_sl),
                          ('large-large', a_l, a_l, b_ll)):
    area = np.pi * (a + b)**2
    print(f"{label}: cross-section {area*1e18:.2f} nm2, relative speed "
          f"{beta/area:.2f} m/s, kernel {beta*cm3:.3e} cm3/s")
print(f"mixed/small pair: {b_sl/b_ss:.2f} = area {(1+R)**2/4:.2f}"
      f" x speed {np.sqrt((1+R**-3)/2):.4f}")
print(f"mixed/large pair: {b_sl/b_ll:.2f} = area {(1+R)**2/(4*R**2):.4f}"
      f" x speed {np.sqrt((1+R**3)/2):.2f}")
print(f"sweeping rate per nucleus: {sweep_rate:.2f} 1/s")
print(f"nucleus lifetime against sweeping: {1e3/sweep_rate:.2f} ms")
print(f"initial nucleus-nucleus loss rate: {self_rate:.2f} 1/s")
print(f"N_large/N_small for equal loss rates: {b_ss/b_sl:.4f}")
print(f"fraction of nuclei swept singly by large: {swept_formula:.4f}")
print(f"swept singly, with clusters up to 12 nuclei: {swept_clusters:.4f}")
print(f"initial force-free sweeping gain, same volume as 5 nm particles: {same_volume_gain:.2f}")
print(f"Hamaker constant (rough): {hamaker:.1e} J, over kT: {hamaker/kT:.2f}")
print(f"van der Waals factor, equal pair: {W_equal:.3f}")
print(f"van der Waals factor, mixed pair: {W_mixed:.3f}")
print(f"with van der Waals, mixed/small pair: {vdw_ratio_small:.2f}")
print(f"with van der Waals, mixed/large pair: {vdw_ratio_large:.2f}")
print(f"with van der Waals, threshold r*: {vdw_threshold:.3f}")
print(f"with van der Waals, nucleus lifetime: {1e3/sweep_rate/W_mixed:.2f} ms")
print(f"opposite single charges, mixed kernel factor without image forces: {attract:.2f}")
print(f"like single charges, mixed kernel factor without image forces: {repel:.3f}")
print(f"nitrogen mean free path (rough): {gas_path*1e9:.0f} nm")
print("ballistic/diffusive kernel (point gas molecules, specular drag), small-small, mixed, large-large: "
      + ", ".join(f"{v:.4f}" for v in drag_ratios))
print(f"nucleus diffusivity (point gas molecules, specular drag): {diffusivity(a_s)*1e4:.3f} cm2/s")
print(f"wall loss rate of the slowest diffusion mode, {gap_wall*100:.0f} cm gap: {wall_rate:.2f} 1/s")
print(f"number loss rate of large particles, without attraction: {large_loss:.2f} 1/s")
print(f"break-even relative sticking without attraction, mixed vs large pair: {b_ll/b_sl:.4f}")
print("done: every assertion held")
```

Running it gives:

```
threshold radius ratio r*: 1.3714
threshold mass ratio r*^3: 2.579
lowest mixed/large-pair ratio: 0.9808 at r = 1.169
Monte Carlo, r=3, mixed/small pair: 2.88 (formula 2.88)
Monte Carlo, r=3, mixed/large pair: 1.67 (formula 1.66)
same, large given nucleus mass: 0.45
mixed/small pair, large given nucleus radius: 0.71
largest Monte Carlo deviation from kernel: 0.9 %
temperature: 900 K, pressure: 760 Torr
silicon density: 2330 kg/m3
diameters: 1 nm and 20 nm, r = 20
number densities: nuclei 1.0e+10, large 1.0e+09 cm^-3
masses: nucleus 1.220e-24 kg, large 9.760e-21 kg
mean speeds: nucleus 161.0 m/s, large 1.80 m/s
small-small: cross-section 3.14 nm2, relative speed 227.76 m/s, kernel 7.155e-10 cm3/s
mixed: cross-section 346.36 nm2, relative speed 161.06 m/s, kernel 5.578e-08 cm3/s
large-large: cross-section 1256.64 nm2, relative speed 2.55 m/s, kernel 3.200e-09 cm3/s
mixed/small pair: 77.96 = area 110.25 x speed 0.7072
mixed/large pair: 17.43 = area 0.2756 x speed 63.25
sweeping rate per nucleus: 55.78 1/s
nucleus lifetime against sweeping: 17.93 ms
initial nucleus-nucleus loss rate: 7.16 1/s
N_large/N_small for equal loss rates: 0.0128
fraction of nuclei swept singly by large: 0.9409
swept singly, with clusters up to 12 nuclei: 0.9394
initial force-free sweeping gain, same volume as 5 nm particles: 5.25
Hamaker constant (rough): 2.0e-19 J, over kT: 16.10
van der Waals factor, equal pair: 2.108
van der Waals factor, mixed pair: 1.306
with van der Waals, mixed/small pair: 48.31
with van der Waals, mixed/large pair: 10.80
with van der Waals, threshold r*: 1.441
with van der Waals, nucleus lifetime: 13.72 ms
opposite single charges, mixed kernel factor without image forces: 2.77
like single charges, mixed kernel factor without image forces: 0.171
nitrogen mean free path (rough): 202 nm
ballistic/diffusive kernel (point gas molecules, specular drag), small-small, mixed, large-large: 0.0008, 0.0111, 0.0671
nucleus diffusivity (point gas molecules, specular drag): 0.379 cm2/s
wall loss rate of the slowest diffusion mode, 2 cm gap: 0.94 1/s
number loss rate of large particles, without attraction: 1.60 1/s
break-even relative sticking without attraction, mixed vs large pair: 0.0574
done: every assertion held
```
